# Image correction for a charge shared between two sites: a program that tests the result

```python
"""Image correction of a shared charge in a periodic cubic supercell.

Result under test: replacing two charges q/2, a distance d apart, by one
charge q raises the correction C = E(isolated) - E(periodic) by
    COULOMB * q^2 * pi * d^2 / (6 * eps * L^3)
plus an orientation term of order d^4/L^5.
L: cube side (nm), eps: relative permittivity, q: charge in units of e,
COULOMB: e^2/(4 pi epsilon_0) in eV nm, sigma: Gaussian width (nm).
A uniform background neutralizes the cell. Energies are in eV.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as boltzmann
from scipy.special import erf, erfc, eval_legendre

pi = np.pi
COULOMB = e / (4 * pi * epsilon_0) * 1e9


def nonzero_triples(n):
    """All integer triples with entries from -n to n, except the origin."""
    a = np.arange(-n, n + 1)
    t = np.stack(np.meshgrid(a, a, a, indexing="ij"), axis=-1).reshape(-1, 3)
    return t[np.any(t != 0, axis=1)].astype(float)


def image_potential(points, L, eps, split=2.0):
    """Screened periodic potential minus the direct term, in 1/nm.

    eps is a scalar or the three diagonal entries of the tensor.
    """
    r = np.atleast_2d(np.asarray(points, dtype=float))
    tensor = np.ones(3) * eps
    root_det = np.sqrt(np.prod(tensor))
    eta = split * np.sqrt(np.mean(tensor)) / L
    s0 = np.sqrt(np.sum(r**2 / tensor, axis=1))
    safe = np.where(s0 > 1e-12, s0, 1.0)
    own = np.where(s0 > 1e-12, erf(eta * safe) / safe, 2 * eta / np.sqrt(pi))
    shifted = r[:, None, :] - L * nonzero_triples(4)[None, :, :]
    s = np.sqrt(np.sum(shifted**2 / tensor, axis=2))
    real = np.sum(erfc(eta * s) / s, axis=1) - own
    G = 2 * pi / L * nonzero_triples(5)
    g2 = np.sum(G**2 * tensor, axis=1)
    weight = np.exp(-g2 / (4 * eta**2)) / g2
    recip = 4 * pi / L**3 * (np.cos(r @ G.T) @ weight)
    return real / root_det + recip - pi / (L**3 * eta**2)


def correction(charges, positions, L, eps):
    """Isolated minus periodic energy of point charges."""
    c = np.asarray(charges, dtype=float)
    x = np.asarray(positions, dtype=float)
    diff = (x[:, None, :] - x[None, :, :]).reshape(-1, 3)
    u = image_potential(diff, L, eps).reshape(len(c), len(c))
    return -0.5 * COULOMB * c @ u @ c


def gaussian_correction(charges, positions, L, eps, sigma):
    """Same quantity for Gaussian charges, from a plain Fourier sum."""
    c = np.asarray(charges, dtype=float)
    x = np.asarray(positions, dtype=float)
    G = 2 * pi / L * nonzero_triples(20)
    g2 = np.sum(G**2, axis=1)
    structure = np.exp(-1j * (G @ x.T)) @ c
    periodic = 2 * pi / L**3 * np.sum(
        np.abs(structure)**2 * np.exp(-g2 * sigma**2) / g2)
    isolated = np.sum(c**2) / (2 * sigma * np.sqrt(pi))
    for i in range(len(c)):
        for j in range(i):
            dist = np.linalg.norm(x[i] - x[j])
            isolated += c[i] * c[j] * erf(dist / (2 * sigma)) / dist
    return COULOMB / eps * (isolated - periodic)


def pair_positions(d, direction):
    n = np.asarray(direction, dtype=float)
    n = n / np.linalg.norm(n)
    return np.array([-0.5 * d * n, 0.5 * d * n])


def shift(d, direction, L, eps):
    """Correction of one unit charge minus that of two half-charges."""
    one = correction([1.0], [[0.0, 0.0, 0.0]], L, eps)
    return one - correction([0.5, 0.5], pair_positions(d, direction), L, eps)


def leading_shift(d, L, eps):
    return COULOMB * pi * d**2 / (6 * eps * L**3)


# Chosen parameters
L, d, eps, sigma = 1.0, 0.3, 10.0, 0.05
eps_frozen, eps_relaxed = 5.0, 20.0
eps_tensor = np.array([12.0, 10.0, 8.0])
decay_length = 0.1
origin = [[0.0, 0.0, 0.0]]
directions = {"100": (1, 0, 0), "110": (1, 1, 0), "111": (1, 1, 1)}

one = correction([1.0], origin, L, eps)
alpha = 2 * eps * L * one / COULOMB
formula = leading_shift(d, L, eps)
exact = {name: shift(d, n, L, eps) for name, n in directions.items()}
pairs = {name: correction([0.5, 0.5], pair_positions(d, n), L, eps)
         for name, n in directions.items()}

# The Ewald result must not depend on the splitting parameter
probe = np.array([[0.11, 0.07, -0.16]])
for medium in (eps, eps_tensor):
    a = image_potential(probe, L, medium, split=1.8)
    b = image_potential(probe, L, medium, split=2.4)
    assert np.allclose(a, b, rtol=0, atol=1e-10)

# Poisson equation for the image potential, by finite differences
h = 0.005
for medium in (np.ones(3) * eps, eps_tensor):
    centre = image_potential(probe, L, medium)[0]
    divergence = 0.0
    for axis in range(3):
        step = np.zeros(3)
        step[axis] = h
        plus = image_potential(probe + step, L, medium)[0]
        minus = image_potential(probe - step, L, medium)[0]
        divergence += medium[axis] * (plus + minus - 2 * centre) / h**2
    assert abs(divergence / (4 * pi / L**3) - 1) < 1e-3

# Independent Fourier energies, for one charge and for the pair
smear = COULOMB * 2 * pi * sigma**2 / (eps * L**3)
gauss_one = gaussian_correction([1.0], origin, L, eps, sigma)
assert abs(gauss_one - (one - smear)) < 1e-8
gauss_shift = {}
for name, n in directions.items():
    gauss_pair = gaussian_correction(
        [0.5, 0.5], pair_positions(d, n), L, eps, sigma)
    assert abs(gauss_pair - (pairs[name] - smear)) < 1e-8
    gauss_shift[name] = gauss_one - gauss_pair
    assert abs(gauss_shift[name] - exact[name]) < 1e-8

# Average over all pair directions must equal the quadratic formula
cosines, weights = np.polynomial.legendre.leggauss(16)
phi = 2 * pi * np.arange(32) / 32
ct, ph = np.meshgrid(cosines, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
sphere = np.stack([st * np.cos(ph), st * np.sin(ph), ct], -1).reshape(-1, 3)
sphere_weights = np.repeat(weights / 2, 32) / 32
u_mean = sphere_weights @ image_potential(d * sphere, L, eps)
u_zero = image_potential(origin, L, eps)[0]
average_shift = COULOMB / 4 * (u_mean - u_zero)
assert abs(average_shift - formula) < 1e-9

# Fourth-order orientation term from a direct lattice sum
sites = nonzero_triples(30)
radius = np.linalg.norm(sites, axis=1)
inside = radius <= 30
S4 = np.sum(eval_legendre(4, sites[inside, 2] / radius[inside])
            / radius[inside]**5)
quartic = {}
for name, n in directions.items():
    unit = np.array(n) / np.linalg.norm(n)
    angular = 2.5 * (np.sum(unit**4) - 0.6)
    quartic[name] = COULOMB / (4 * eps) * S4 * angular * d**4 / L**5
    assert abs(exact[name] - formula - quartic[name]) < 6e-5

# General second-moment and dipole formula, in a large cell
charges = np.array([0.5, 0.3, 0.2])
places = np.array([[0.1, 0.0, 0.05], [-0.1, 0.12, 0.0], [0.0, -0.15, 0.1]])
big = 6.0
second_moment = charges @ np.sum(places**2, axis=1)
dipole = charges @ places
predicted = (2 * pi * COULOMB / (3 * eps * big**3)
             * (charges.sum() * second_moment - dipole @ dipole))
found = (correction([1.0], origin, big, eps)
         - correction(charges, places, big, eps))
assert abs(found / predicted - 1) < 0.01

# The stated size and its spread with direction
assert abs(formula - 0.007) < 0.0005
assert all(abs(value - 0.007) < 0.001 for value in exact.values())

# Neglected effects
tensor_one = correction([1.0], origin, L, eps_tensor)
tensor_shift = [shift(d, axis, L, eps_tensor) for axis in np.eye(3)]
image_sites = L * nonzero_triples(4)


def short_range_sum(point):
    distance = np.linalg.norm(image_sites - np.asarray(point), axis=1)
    return np.sum(np.exp(-distance / decay_length) / distance)


short_range = (COULOMB * (1 - 1 / eps) / 4
               * (short_range_sum([d, 0, 0]) - short_range_sum([0, 0, 0])))
repulsion = COULOMB / (4 * eps * d)
thermal = boltzmann * 300 / e

print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.6f} eV nm")
print(f"cube side L: {L:.2f} nm; separation d: {d:.2f} nm")
print(f"relative permittivity: {eps:.1f}")
print(f"cubic lattice constant alpha: {alpha:.6f} (no unit)")
print(f"correction, one unit charge: {one:.5f} eV")
print(f"difference, quadratic formula: {formula:.6f} eV")
print(f"difference, average over directions: {average_shift:.6f} eV")
print(f"difference / one-charge correction: {100*formula/one:.2f} percent")
print(f"lattice sum S4: {S4:.4f} (no unit)")
for name in directions:
    print(f"pair along [{name}]: correction {pairs[name]:.5f} eV")
    print(f"  difference, Ewald: {exact[name]:.6f} eV")
    print(f"  fourth-order term: {quartic[name]:+.6f} eV")
    print(f"  difference, Gaussian charges: {gauss_shift[name]:.6f} eV")
for side in (1.5, 2.0):
    print(f"L = {side:.1f} nm, [100]: Ewald difference "
          f"{shift(d, (1, 0, 0), side, eps):.6f} eV")
    print(f"  quadratic formula: {leading_shift(d, side, eps):.6f} eV")
for label, value in (("frozen", eps_frozen), ("relaxed", eps_relaxed)):
    print(f"{label} ions, permittivity {value:.0f}: one-charge correction "
          f"{correction([1.0], origin, L, value):.5f} eV")
    print(f"  quadratic difference: {leading_shift(d, L, value):.6f} eV")
print("anisotropic permittivity x, y, z:",
      ", ".join(f"{value:.0f}" for value in eps_tensor))
print(f"  one-charge correction: {tensor_one:.5f} eV")
for axis, value in zip("xyz", tensor_shift):
    print(f"  difference, pair along {axis}: {value:.6f} eV")
print(f"Gaussian width sigma: {sigma:.2f} nm")
print(f"  lowering of each correction by smearing: {smear:.6f} eV")
print(f"short-range screening decay length: {decay_length:.2f} nm")
print(f"  added to [100] difference: {short_range:.6f} eV")
print(f"two classical half-charges, bulk repulsion: {repulsion:.5f} eV")
print(f"thermal energy at 300 K: {thermal:.5f} eV")
print("tests ok")
```

Printed output:

```
Coulomb constant e^2/(4 pi eps0): 1.439965 eV nm
cube side L: 1.00 nm; separation d: 0.30 nm
relative permittivity: 10.0
cubic lattice constant alpha: 2.837297 (no unit)
correction, one unit charge: 0.20428 eV
difference, quadratic formula: 0.006786 eV
difference, average over directions: 0.006786 eV
difference / one-charge correction: 3.32 percent
lattice sum S4: 3.1082 (no unit)
pair along [100]: correction 0.19657 eV
  difference, Ewald: 0.007715 eV
  fourth-order term: +0.000906 eV
  difference, Gaussian charges: 0.007715 eV
pair along [110]: correction 0.19774 eV
  difference, Ewald: 0.006539 eV
  fourth-order term: -0.000227 eV
  difference, Gaussian charges: 0.006539 eV
pair along [111]: correction 0.19807 eV
  difference, Ewald: 0.006210 eV
  fourth-order term: -0.000604 eV
  difference, Gaussian charges: 0.006210 eV
L = 1.5 nm, [100]: Ewald difference 0.002131 eV
  quadratic formula: 0.002011 eV
L = 2.0 nm, [100]: Ewald difference 0.000877 eV
  quadratic formula: 0.000848 eV
frozen ions, permittivity 5: one-charge correction 0.40856 eV
  quadratic difference: 0.013571 eV
relaxed ions, permittivity 20: one-charge correction 0.10214 eV
  quadratic difference: 0.003393 eV
anisotropic permittivity x, y, z: 12, 10, 8
  one-charge correction: 0.20488 eV
  difference, pair along x: 0.009150 eV
  difference, pair along y: 0.007789 eV
  difference, pair along z: 0.005797 eV
Gaussian width sigma: 0.05 nm
  lowering of each correction by smearing: 0.002262 eV
short-range screening decay length: 0.10 nm
  added to [100] difference: 0.000375 eV
two classical half-charges, bulk repulsion: 0.12000 eV
thermal energy at 300 K: 0.02585 eV
tests ok
```
